# The g-matrix formula for electric spin driving and its two parts, part 1

(Sections cited here and not found follow in the second part.)

## First half: from a driven two-level system to the g-matrix formula

### What goes wrong without the formula

An electron in a quantum dot sits in a static magnetic field, and an oscillating gate voltage is tuned to the Larmor frequency. Three natural ways to predict the Rabi frequency fail.

The first is to take the matrix element of the gate potential between the two zero-field spin states. It vanishes, because a gate potential is even under time reversal. The second is to measure how the Larmor frequency $f_L$ moves with the gate and to take this as the strength of the drive. In the model wire dot worked out in the second half, $\partial f_L/\partial V=-130$ MHz/mV, and half of this magnitude times the amplitude of $0.1$ mV is $6.5$ MHz, while the spin flips at $45.3$ MHz. Even when the gate dependence of the Zeeman splittings is known for all field directions, the part of the drive that it fixes is only $5.6$ MHz at the field direction used there. The third is to compute a $g$ matrix at two nearby voltages and differentiate. The answer then depends on how the two spin states are labelled at the two voltages. For a gate that shifts the wire dot rigidly, one natural labelling gives zero where the true value is $45.0$ MHz.

A correct formula must therefore work at first order in the field, must contain a part that no splitting reveals, and must fix the basis in which the derivative is taken.

Units are Gaussian. The electron has charge $-e$, the Bohr magneton is $\mu_B=e\hbar/2mc$, and the kinetic momentum is $\boldsymbol\pi=\mathbf p+e\mathbf A/c$. The field is $\mathbf B=Bb$ with $b$ a unit vector. Other three-component vectors ($u,n,w,\dots$) are written in plain letters, a hat marks the $3\times3$ matrix $\hat g$, and a prime means $\partial/\partial V$ at the working point $V_0$.

### Entry 1. A two-level system with a given $\hat g(V)$

Suppose that a two-level Hamiltonian is handed to us in a fixed basis,

$$H_2(V)=\tfrac12\mu_B\,\sigma\cdot\hat g(V)\mathbf B ,$$

with $\sigma$ the Pauli matrices and $\hat g$ a real matrix that need not be symmetric. Since $(\sigma\cdot u)^2=|u|^2$, the eigenvalues are $\pm\frac12\mu_BB|\hat gb|$, and

$$hf_L=\mu_BBg^*,\qquad g^*=|\hat gb|,\qquad n=\hat gb/g^* .$$

The unit vector $n$ is the quantization axis. We call the lower level $|0\rangle$ and the upper level $|1\rangle$.

Let $V=V_0+V_{ac}\cos\omega t$ and keep the term linear in $V_{ac}$, so that $H(t)=H(V_0)+V_{ac}\cos\omega t\,D$ with $D=\partial H/\partial V$. Write the state as $\sum_kc_k(t)e^{-iE_kt/\hbar}|k\rangle$. With $\hbar\omega_L=E_1-E_0$ the Schrödinger equation gives

$$i\hbar\dot c_1=V_{ac}\cos\omega t\,\left(D_{10}e^{i\omega_Lt}c_0+D_{11}c_1\right),$$
$$i\hbar\dot c_0=V_{ac}\cos\omega t\,\left(D_{10}^*e^{-i\omega_Lt}c_1+D_{00}c_0\right).$$

On resonance, $\omega=\omega_L$, the product $\cos\omega t\,e^{i\omega t}$ equals $\frac12+\frac12e^{2i\omega t}$. The rotating-wave approximation keeps the constant and drops the oscillating term, which is allowed when $V_{ac}|D_{10}|\ll\hbar\omega_L$. Of the diagonal terms, the mean $\frac12(D_{00}+D_{11})$ multiplies both amplitudes by a common phase, and the difference gives a relative phase of amplitude $V_{ac}|D_{11}-D_{00}|/\hbar\omega_L$, which we also require to be small. What remains is $i\hbar\dot c_1=\frac12V_{ac}D_{10}c_0$ and $i\hbar\dot c_0=\frac12V_{ac}D_{10}^*c_1$. Differentiating the first and inserting the second gives $\ddot c_1=-(V_{ac}|D_{10}|/2\hbar)^2c_1$, so from $c_0(0)=1$

$$|c_1|^2=\sin^2(\pi f_Rt),\qquad hf_R=V_{ac}|\langle1|D|0\rangle| .\tag{1}$$

The factor follows from $\pi f_R=V_{ac}|D_{10}|/2\hbar$ and $h=2\pi\hbar$. The population oscillates at $f_R$, and a spin flip takes the time $1/(2f_R)$.

Here $D=\frac12\mu_BB\,\sigma\cdot\hat g'b$. Choose spin axes with $z$ along $n$. Then $\langle1|\sigma\cdot u|0\rangle$ is the upper off-diagonal element of $\sigma\cdot u$, namely $u_x-iu_y$, whose modulus is the length of the part of $u$ transverse to $n$, that is $|n\times u|$. Hence

$$hf_R=\tfrac12\mu_BBV_{ac}\,|n\times\hat g'b|=\frac{\mu_BBV_{ac}}{2g^*}\,|\hat gb\times\hat g'b| .\tag{2}$$

One factor $\frac12$ comes from the spin Hamiltonian, one from the rotating wave, and a factor 2 from the definition of $f_R$ as the population frequency.

Two limits check (2). If $\hat g'=\lambda\hat g$, the gate rescales the splitting without tilting the axis, the cross product vanishes, and nothing is driven. If $\hat g=g_0\mathbb 1$ and $\mu_BBV_{ac}\hat g'b=g_0\mu_BB_1e_\perp$ with $e_\perp$ a unit vector normal to $b$, the drive is a linearly polarized field $B_1\cos\omega t$, and (2) gives $hf_R=\frac12g_0\mu_BB_1$, the magnetic-resonance value in which one of the two circular components acts.

### Entry 2. Where $\hat g$ comes from

A real dot has many levels. Expand its Hamiltonian in the field,

$$H(V,\mathbf B)=H_0(V)+\mathbf B\cdot M(V)+O(B^2).$$

The three operators $M_j$ contain the spin Zeeman term and everything linear in $\mathbf A$. We assume time-reversal symmetry apart from the applied field, $\Theta H(V,\mathbf B)\Theta^{-1}=H(V,-\mathbf B)$, with $\Theta$ antiunitary and $\Theta^2=-1$. Comparing powers of $B$ shows that $H_0$ and $D_0=\partial_VH_0$ are even, $\Theta O\Theta^{-1}=+O$, and that $M_j$ is odd. We assume that the ground level $E_0$ of $H_0$ is a single Kramers doublet, a gap $\Delta$ below all other levels $E_m$. Let $P$ project on the doublet and $Q=1-P$.

Antiunitarity means $\langle\Theta\phi|\Theta\chi\rangle=\langle\chi|\phi\rangle$. For Hermitian $O$ with $\Theta O\Theta^{-1}=\epsilon O$ and $\epsilon=\pm1$ we have $O\Theta=\epsilon\Theta O$, so

$$\langle\Theta\phi|O|\Theta\chi\rangle=\epsilon\langle\Theta\phi|\Theta O\chi\rangle=\epsilon\langle O\chi|\phi\rangle=\epsilon\langle\chi|O|\phi\rangle .\tag{3}$$

Take the doublet basis $\psi_1$, $\psi_2=\Theta\psi_1$, for which $\Theta\psi_2=-\psi_1$. The choice $\phi=\chi=\psi_1$ gives $O_{22}=\epsilon O_{11}$. The choice $\phi=\psi_1$, $\chi=\psi_2$ gives $-O_{21}=\epsilon O_{21}$. An even operator thus has $O_{21}=0$ and $O_{11}=O_{22}$, so it is a multiple of the unit matrix on the doublet. An odd operator is traceless there. Both properties survive any unitary change of basis within the doublet. The first one, $PD_0P=E_0'P$, is the reason why the first attempt above gives zero.

A traceless Hermitian $2\times2$ matrix is a real combination of Pauli matrices. We define $\hat g$ by $\langle\psi_\alpha|M_j|\psi_\beta\rangle=\frac12\mu_B\sum_i(\sigma_i)_{\alpha\beta}\,g_{ij}$, and $\mathrm{Tr}\,\sigma_i\sigma_k=2\delta_{ik}$ inverts this:

$$g_{ij}=\frac1{\mu_B}\mathrm{Tr}\,(\sigma_i\,PM_jP).\tag{4}$$

Degenerate perturbation theory at first order in $B$ then gives the Hamiltonian of Entry 1, which we call $Z=P\,\mathbf B\cdot M\,P=\frac12\mu_B\sigma\cdot\hat g\mathbf B$.

The index $j$ refers to laboratory axes and the index $i$ to pseudospin axes, which depend on the basis. A unitary change of basis conjugates the Pauli matrices, which rotates them by some proper rotation $R$, so $\hat g\to R\hat g$. The symmetric matrix

$$G=\hat g^T\hat g,\qquad g^{*2}=b^TGb,$$

is unchanged, because $R^TR=\mathbb 1$. Its six elements follow from Larmor frequencies in six suitable directions. If the same constant $R$ acts at all voltages, $\hat gb$ and $\hat g'b$ rotate together and (2) is unchanged. If $R$ depends on $V$, $\hat g'$ changes and (2) changes with it, so (2) has no meaning until the voltage dependence of the basis is fixed.

As a limit, take a dot without spin–orbit coupling and with a nondegenerate, hence real, orbital ground state. The doublet is that orbital times a spinor. An orbital operator in $M_j$ is a multiple of the unit matrix on the doublet and, being odd, traceless, so it is zero. Then $\hat g=g_0\mathbb 1$ at every $V$ in the product basis, and there is no electric drive at this order.

### Entry 3. The drive element at first order in the field

To find the right basis we avoid moving bases altogether. Let $|0\rangle,|1\rangle$ now be the two lowest eigenstates of the full $H(V_0,\mathbf B)$, and $D=\partial_VH(V,\mathbf B)$. For $\hbar\omega\ll\Delta$ the drive is far from resonance with all other levels. At first order in $V_{ac}$ the amplitude to go from $|0\rangle$ to $|1\rangle$ involves $D_{10}$ alone, and paths through other levels need at least two powers of $V_{ac}$. Equation (1) therefore holds at leading order in $V_{ac}$, at finite $B$.

Now expand $D_{10}$ in $B$. The operator is $D=D_0+\mathbf B\cdot M'+O(B^2)$. The states have a doublet part, which tends to the eigenvectors $|k^0\rangle$ of $Z$, and a part outside it, given by first-order perturbation theory:

$$Q|k\rangle=\sum_m|m\rangle\frac{\langle m|\mathbf B\cdot M|k^0\rangle}{E_0-E_m}+O(B^2).$$

Insert $1=P+Q$ on both sides of $D_0$. The $PP$ term is $E_0'\langle1|P|0\rangle$. Since $\langle1|0\rangle=0$, this equals $-E_0'\langle1|Q|0\rangle$, a product of two first-order parts, so it is $O(B^2)$. The $QQ$ term is $O(B^2)$ for the same reason. The two mixed terms and the term in $M'$ are of first order, and in them the doublet parts may be replaced by $|k^0\rangle$. The result is $D_{10}=\langle1^0|K|0^0\rangle+O(B^2)$ with

$$K=P\,\mathbf B\cdot M'P+\sum_m\frac{PD_0|m\rangle\langle m|\mathbf B\cdot MP+P\,\mathbf B\cdot M|m\rangle\langle m|D_0P}{E_0-E_m}.\tag{5}$$

The operator in (5) is Hermitian and odd under time reversal, since each term holds one odd factor and the sum over a complete degenerate level $m$ is even. So $K$ is traceless and linear in $\mathbf B$, and it has the form $\frac12\mu_B\sigma\cdot(\text{matrix})\,\mathbf B$. It remains to see of which $\hat g(V)$ this matrix is the derivative.

Let $\psi_\alpha(V)$ be any smooth orthonormal basis of the zero-field doublet. Differentiating $(H_0-E_0)\psi_\alpha=0$ gives $(D_0-E_0')\psi_\alpha+(H_0-E_0)\psi_\alpha'=0$. Projecting on $\langle m|$, which is orthogonal to $\psi_\alpha$, yields $\langle m|\psi_\alpha'\rangle=\langle m|D_0|\psi_\alpha\rangle/(E_0-E_m)$. Projecting on the doublet yields no condition on $\psi'_\alpha$, because $H_0-E_0$ vanishes there. Therefore

$$\psi_\beta'=\sum_m|m\rangle\frac{\langle m|D_0|\psi_\beta\rangle}{E_0-E_m}+\sum_\gamma\psi_\gamma C_{\gamma\beta},\qquad C_{\gamma\beta}=\langle\psi_\gamma|\psi_\beta'\rangle .$$

The matrix $C$ is the connection of the basis. Differentiating $\langle\psi_\alpha|\psi_\beta\rangle=\delta_{\alpha\beta}$ shows $C^\dagger=-C$, and otherwise $C$ is free. Now differentiate the projected Zeeman matrix $Z_{\alpha\beta}(V)=\langle\psi_\alpha|\mathbf B\cdot M|\psi_\beta\rangle$ by the product rule. The derivative of $M$ and the two sums over $m$ reproduce the three terms of (5). The connection adds $ZC$ from the ket and $C^\dagger Z=-CZ$ from the bra:

$$Z'=K+[Z,C].\tag{6}$$

In a basis with $C=0$, the parallel-transport basis, $Z'=K$, that is $K=\frac12\mu_B\sigma\cdot\hat g'\mathbf B$. Equation (2) then follows from (1) as in Entry 1. This is the $g$-matrix formula, with the condition that its bare statement lacks: $\hat g'$ is the derivative in the basis with $\langle\psi_\alpha|\psi_\beta'\rangle=0$. A multiple of the unit matrix in $C$, which is a common phase, drops out of the commutator and does no harm.

The term $\mathbf B\cdot M'$ is present when the gate changes an operator that couples to the field, for example a Rashba coefficient multiplying $\mathbf p+e\mathbf A/c$.

In numerical work the basis is fixed as follows. Diagonalize $H_0(V_0\pm\delta)$ and form the overlap $S_{\alpha\beta}=\langle\psi_\alpha(V_0)|\psi_\beta(V_0\pm\delta)\rangle$, which for a smooth basis is $1\pm\delta\,C+O(\delta^2)$. Its anti-Hermitian part is $\pm\delta\,C$ at first order, so a Hermitian positive overlap means $C=0$. With the singular-value decomposition $S=U_1sU_2^\dagger$, multiplying the displaced doublet from the right by $U_2U_1^\dagger$ turns the overlap into $U_1sU_1^\dagger$, which has this property. For every model in the second half, the central difference of (4) in the aligned basis is tested against the sum over states (5), and the two matrices agree within $10^{-6}$ of the largest element.

### Entry 4. The size of the neglected terms

The expansion suggests a relative error of first order in $B$, but time reversal removes it. Let $\mathbf B=\lambda b$ with $\lambda$ of either sign, and follow the two levels analytically through $\lambda=0$. Call them $|-,\lambda\rangle$ and $|+,\lambda\rangle$, with energies $E_0\mp\frac12\mu_Bg^*\lambda+\dots$. The state $\Theta|-,\lambda\rangle$ is an eigenstate of $H(-\lambda)$ with the energy $E_0-\frac12\mu_Bg^*\lambda+\dots$, which at field $-\lambda$ is the energy of the branch $+$. So $\Theta|\mp,\lambda\rangle=|\pm,-\lambda\rangle$ up to phases. The steps that led to (3), with $\Theta D(\lambda)\Theta^{-1}=D(-\lambda)$, give $\langle\Theta\phi|D(-\lambda)|\Theta\chi\rangle=\langle\chi|D(\lambda)|\phi\rangle$. With $\phi=|-,\lambda\rangle$ and $\chi=|+,\lambda\rangle$ this says that $d(\lambda)=\langle+|D|-\rangle$ obeys $|d(-\lambda)|=|d(\lambda)|$. Write $d=d_1\lambda+d_2\lambda^2+\dots$; then

$$|d|^2=|d_1|^2\lambda^2+2\,\mathrm{Re}(d_1^*d_2)\lambda^3+O(\lambda^4),$$

and evenness forces $\mathrm{Re}(d_1^*d_2)=0$. For $d_1\neq0$ the modulus is $|d_1\lambda|\,[1+O(\lambda^2)]$, so (2) has a relative error of order $B^2$. Each further order of perturbation theory brings a field energy over an excitation energy, so the estimate of this error is $(E_B/\Delta)^2$, where $E_B$ is the Zeeman or the cyclotron energy. This is a scale and not a bound. In field directions where $d_1=0$ any remaining drive lies beyond (2).

The expansion in $B$ is no longer controlled when $\Delta$ is comparable with $hf_L$ or, if the field acts on the orbital motion, with the cyclotron energy, as near a valley or orbital degeneracy; how large the error then is depends on the dot. The formula also cannot be relied on when time reversal is broken at $B=0$, as by a polarized nuclear bath, and when $V_{ac}$ is large enough for $f_R$ to approach $f_L$.

### Entry 5. Any other basis

Equation (6) also gives the drive in a basis with $C\neq0$. Since $Z|k^0\rangle=E_k|k^0\rangle$ with energies counted from $E_0$ of the doublet, $\langle1^0|[Z,C]|0^0\rangle=hf_L\,C_{10}$, and so

$$hf_R=V_{ac}\left|\langle1^0|\,Z'-hf_LC\,|0^0\rangle\right| .\tag{7}$$

The same expression comes from the dynamics in the moving basis. Put $\Psi=\sum_\beta c_\beta\psi_\beta(V(t))$ into the Schrödinger equation and project on the doublet. The time derivative of the basis gives $\dot V\psi_\beta'$, so the $2\times2$ Hamiltonian is $Z(V)-i\hbar C\dot V$ plus a multiple of the unit matrix. With $\dot V=-\omega V_{ac}\sin\omega t$ the drive is $V_{ac}(Z'\cos\omega t+i\hbar\omega\,C\sin\omega t)$. The upward transition takes the $e^{-i\omega t}$ component, which has the coefficient $\frac12$ in the cosine and $-\frac1{2i}$ in the sine. The resonant operator is therefore $\frac12V_{ac}(Z'-\hbar\omega C)$, and at $\hbar\omega=hf_L$ this is (7). The term in $\dot V$ looks like a small nonadiabatic correction, but on resonance $\hbar\omega$ is proportional to $B$, as $Z'$ is, so the two terms are of the same order.

The limit that tests (7) is a pure relabelling. Start from the parallel-transport basis and twist it by $\exp[-\frac i2(V-V_0)\,\kappa\cdot\sigma]$ with a constant vector $\kappa$, so that $C=-\frac i2\kappa\cdot\sigma$. With $u=\hat g\mathbf B$ and $[\sigma\cdot u,\sigma\cdot\kappa]=2i\,\sigma\cdot(u\times\kappa)$,

$$[Z,C]=-\tfrac i4\mu_B\cdot2i\,\sigma\cdot(u\times\kappa)=-\tfrac12\mu_B\,\sigma\cdot(\kappa\times u).$$

The derivative $\tilde g'$ found in the twisted basis thus obeys

$$\tilde g'b=\hat g'b-\kappa\times\hat gb .\tag{8}$$

The extra term is a turning of the components of $\hat gb$ at the rate $-\kappa$ per unit voltage, seen from pseudospin axes that themselves turn at the rate $\kappa$. It is transverse to $n$, so it enters (2) in full. It can simulate a drive that does not exist or hide one that does, while (7) removes it.

## Second half: the split into two mechanisms, and two model dots

### What is taken from the first half

The ground Kramers doublet has the Hamiltonian $\frac12\mu_B\sigma\cdot\hat g(V)\mathbf B$, with $\mathbf B=Bb$, $g^*=|\hat gb|$, $n=\hat gb/g^*$, $hf_L=\mu_BBg^*$ and $G=\hat g^T\hat g$. For $V=V_0+V_{ac}\cos2\pi f_Lt$, at leading order in $V_{ac}$, $hf_R=V_{ac}|\langle1|D|0\rangle|$ with $D=\partial_VH$ (1), and at first order in $B$, $hf_R=\frac12\mu_BBV_{ac}|n\times\hat g'b|$ (2), with a relative error of order $B^2$. The derivative $\hat g'$ belongs to the basis with zero connection $C_{\alpha\beta}=\langle\psi_\alpha|\psi'_\beta\rangle$. Otherwise (7) holds, and $C=-\frac i2\kappa\cdot\sigma$ changes $\hat g'b$ by $-\kappa\times\hat gb$ (8).

This part has derived the $g$-matrix formula (2) for the Rabi frequency at first order in the field, with the condition that $\hat g'$ be taken in the parallel-transport basis, and its form (7) for any other basis. What remains is to split the drive into two mechanisms and to test the results on two model dots.
